# How Fluorine Slows Phosphorus in Germanium: A Finite Vacancy Buffer

Phosphorus is implanted into germanium to make a shallow n-type layer, and the anneal that activates it also lets it spread. Adding fluorine can reduce this spreading. Fluorine binds vacancies, and phosphorus in germanium moves by pairing with vacancies, so an explanation seems at hand: fluorine removes the vehicles on which phosphorus travels. But the layer has a surface, and a surface can make more vacancies. If it restores each vacancy that fluorine captures, what is left of the slowing?

The answer depends on whether the vacancy supply is limited. A model with several sizes of fluorine-vacancy complex shows how large the slowing can be and how long it can last.

## What the model holds fixed

Take a uniform layer at fixed temperature $T$ and electron density $n$. Concentrations are written as fractions of the lattice-site density $N$. Let $f$, $v$ and $d$ denote free interstitial fluorine, free vacancies and unpaired phosphorus. There is one interstitial fluorine position per lattice atom. A complex $F_nV_m$ contains $n$ fluorine atoms and $m$ vacancies; this subscript $n$ is distinct from the electron density. All species are dilute, and local reactions are fast.

Binding energies are positive and are measured from separated constituents. Charge effects at the chosen electron density are absorbed into them. Phosphorus-vacancy pairs are included, but complexes containing both fluorine and phosphorus are left out at first.

If $N_s$ complexes of kind $s$ are placed on $N$ sites with $g_s$ configurations each, the dilute free energy is

$$G=\sum_s N_s\left[-E_s+kT\left(\ln\frac{N_s}{Ng_s}-1\right)\right].$$

Minimize it with the totals of F, V and P fixed. The derivative with respect to $N_s$ is $-E_s+kT\ln(c_s/g_s)$, where $c_s=N_s/N$. It must equal the sum of the chemical potentials of the constituents. For the free species these are $kT\ln f$, $kT\ln v$ and $kT\ln d$. Hence

$$c_{nm}=K_{nm}f^nv^m,\qquad c_{PV}=K_Pdv .$$

A vacancy has four neighbours, so

$$K_{n1}=\binom4n e^{E_n/kT},\qquad K_P=4e^{E_{PV}/kT}.$$

A divacancy has three dangling bonds on each side and two orientations per lattice atom. If its two sides bind fluorine independently,

$$K_{n2}=2\sum_{a+b=n}\binom3a\binom3b e^{(E_a+E_b+E_{VV})/kT},\qquad E_0=0.$$

The conservation laws are

$$F=f+\sum nc_{nm},\quad W=v+c_{PV}+\sum mc_{nm},\quad P=d+c_{PV},$$

where $W$ counts all vacancies, free and bound. These equations have one solution. They are the stationarity conditions of $\sum_s c_s-F\ln f-W\ln v-P\ln d$, regarded as a function of the three logarithms. Each $c_s$ is an exponential of a linear combination of them, and the free species make the function strictly convex.

## Why the free vacancy fraction controls phosphorus

At uniform electron density, the phosphorus flux carried by pairs is $J=-D_{pair}\nabla c_{PV}$. From the phosphorus balance, $d=P/(1+K_Pv)$, so

$$c_{PV}=\frac{K_PPv}{1+K_Pv}\simeq K_PPv$$

when $K_Pv\ll1$. Therefore

$$J\simeq-D_{pair}K_P(v\nabla P+P\nabla v).$$

The first term defines a local diffusivity proportional to $v$. The second says that a vacancy gradient can itself drive phosphorus, so a local diffusivity alone does not predict a whole profile.

The reference is a layer in equilibrium with its surface, where $v=v_{eq}$. Relative to it, the local phosphorus diffusivity is $v/v_{eq}$. If the surface holds $v$ at $v_{eq}$, this ratio is one whatever the fluorine content, provided $n$ is unchanged. Fluorine then raises the number of bound vacancies without lowering the number of free ones.

## A closed layer

Now let the layer keep a fixed vacancy total. To find the response to fluorine, define sums over all species, free ones included:

$$A=\sum n^2c,\qquad B=\sum nmc,\qquad C_0=\sum m^2c.$$

Since $dc_{nm}=c_{nm}(n\,d\ln f+m\,d\ln v)$, small changes obey

$$dF=A\,d\ln f+B\,d\ln v,$$

$$dW=B\,d\ln f+C_0\,d\ln v+c_{PV}\,d\ln d.$$

Fixed $P$ gives $0=c_{PV}\,d\ln v+P\,d\ln d$. Eliminating $d\ln d$ replaces $C_0$ by $C=C_0-c_{PV}^2/P$. With $dW=0$, the second equation gives $d\ln f=-(C/B)d\ln v$. Substitution into the first yields

$$\left(\frac{\partial\ln v}{\partial F}\right)_W=-\frac{B}{AC-B^2}<0,\qquad
\left(\frac{\partial\ln v}{\partial\ln f}\right)_W=-\frac BC .$$

Strict convexity makes $AC-B^2$ positive. In this model, more fluorine therefore lowers $v$ at fixed vacancy total. The second derivative shows why size matters: if most vacancies sit in $F_4V$, then $B/C\simeq4$ and $v$ falls nearly as $f^{-4}$.

This does not mean that admitting another complex must strengthen the slowing. Add a small concentration $c$ of a new complex $(n,m)$ at fixed totals. It uses $nc$ fluorine and $mc$ vacancies, so the existing species must satisfy

$$A\,\delta\ln f+B\,\delta\ln v=-nc,\quad
B\,\delta\ln f+C\,\delta\ln v=-mc.$$

Multiply the second equation by $A$, the first by $B$, and subtract:

$$\delta\ln v=-\frac{c(mA-nB)}{AC-B^2}.$$

The new complex lowers $v$ when $n/m<A/B$. Otherwise it takes so much fluorine from existing complexes that vacancies are released.

A system with $FV$ as its sole fluorine complex shows both signs. There $A=F$, because free fluorine and $FV$ each contain one fluorine atom, and $B=c_{11}\leq W$. With $F=5W$, $A/B$ is at least 5, and a little $F_4V$ lowers $v$. With $F=W$ and strong binding, $A/B$ is near 1, and it raises $v$. For the energies used below, admitting $F_4V$ at full strength multiplies $v$ by $3.4\times10^{-6}$ in the first case and by 6.2 in the second.

## The numbers for a phosphorus-doped layer

Consider a layer 50 nm deep at 500 °C (773 K), where $kT=0.06662$ eV. It contains $2\times10^{19}$ phosphorus atoms, $5\times10^{19}$ fluorine atoms and $1\times10^{19}$ vacancies per cm³, the last taken as left by implantation. The site density is $4.4\times10^{22}$ cm⁻³.

Successive fluorine atoms bind to a vacancy with 1.1, 1.0, 0.9 and 0.8 eV, so $E_4=3.8$ eV. The V-V and P-V binding energies are both 0.6 eV. These are round model values, not measured ones.

Take an intrinsic carrier density $n_i$ of roughly $10^{18}$ cm⁻³ and doubly negative vacancies. With every phosphorus atom counted as a donor, charge neutrality $n-n_i^2/n=2\times10^{19}$ cm⁻³ gives $n=2.005\times10^{19}$ cm⁻³. The equilibrium number of vacancies then grows by the factor $(n/n_i)^2=402$. With an intrinsic formation free energy of 2 eV,

$$Nv_{eq}=4.4\times10^{22}\times402\times e^{-2/0.06662}
\simeq1.6\times10^{12}\ \text{cm}^{-3}.$$

Solving the closed layer leaves $1.09\times10^{19}$ cm⁻³ of free fluorine, or $f=2.5\times10^{-4}$. Most vacancies, $9.1\times10^{18}$ cm⁻³, are in $F_4V$. The free vacancy density follows from its mass action:

$$Nv=\frac{9.1\times10^{18}}{e^{3.8/0.06662}(2.48\times10^{-4})^4}
\simeq4\times10^8\ \text{cm}^{-3}.$$

Thus $v/v_{eq}=2.5\times10^{-4}$: while the layer stays closed, phosphorus diffuses about 4000 times more slowly than beside a vacancy reservoir. The computed order $d\ln v/d\ln f=-3.9$ reflects the dominance of $F_4V$.

The mass-action law was also compared with direct canonical counting of finite numbers of fluorine atoms and vacancies, without phosphorus. Counts with 100, 200 and 400 fluorine atoms, at five per vacancy, were extrapolated to large size. The ratio of the counted to the mass-action free vacancy fraction was 1.0000.

## The capacity of the buffer

At fixed $F$, the change equations give $d\ln f=-(B/A)d\ln v$, and hence

$$\left(\frac{\partial W}{\partial\ln v}\right)_F=C-\frac{B^2}{A}>0.$$

So $v$ rises with $W$, and there is one total $W_{eq}$ at which $v=v_{eq}$. Below it phosphorus is slowed relative to the reservoir case; above it phosphorus is sped up.

Here $W_{eq}=1.43\times10^{19}$ cm⁻³. With fluorine held fixed, the ratio $v/v_{eq}$ is $2.3\times10^{-6}$ at $W=5\times10^{18}$ cm⁻³, $0.077$ at $1.3\times10^{19}$ and 956 at $2\times10^{19}$. The last value describes an ideal closed layer with excess vacancies, which would tend to escape or cluster further.

The steep rise occurs near $W=F/4=1.25\times10^{19}$ cm⁻³, where putting every vacancy into $F_4V$ would use up the fluorine. Further vacancies can be stored by sharing fluorine more thinly:

$$3F_4V+V\rightleftharpoons4F_3V.$$

Mass action for the two complexes gives

$$v=\frac{c_{31}^4}{c_{41}^3}\frac{K_{41}^3}{K_{31}^4}
=\frac{c_{31}^4}{256\,c_{41}^3}e^{-(4E_3-3E_4)/kT}.$$

The factor 256 is $4^4$, from the four arrangements of $F_3V$. The exponent contains $4(3.0)-3(3.8)=0.6$ eV. In the refilled layer the two concentrations are $5.53\times10^{18}$ and $6.51\times10^{18}$ cm⁻³, and the formula returns

$$Nv=\frac{(5.53)^4\times10^{18}}{256(6.51)^3}e^{-0.6/0.06662}
\simeq1.6\times10^{12}\ \text{cm}^{-3},$$

which is the reservoir value. The pair $F_4V/F_3V$ buffers vacancies much as a weak acid and its salt buffer protons.

Capacity depends strongly on which sizes are allowed. With $FV$ alone it is $1.1\times10^{17}$ cm⁻³. With $FV$ through $F_4V$ it is $1.39\times10^{19}$ cm⁻³, over a hundred times more. With a V-V binding of 0.6 eV, divacancy complexes raise it only to $1.43\times10^{19}$ cm⁻³, since they draw on the same fluorine. Stronger V-V binding gives more: $1.61\times10^{19}$ cm⁻³ at 0.8 eV and $1.76\times10^{19}$ cm⁻³ at 1.0 eV.

## How long the surface takes to win

Suppose the layer starts with a uniform total $W_0<W_{eq}$. Its surface at $x=0$ holds $v=v_{eq}$, and no vacancies cross the back at $x=L$. If fluorine stays in place and free vacancies carry the vacancy flux,

$$\frac{\partial W}{\partial t}=D_V\frac{\partial^2v}{\partial x^2}.$$

The relation between $W$ and $v$ is strongly nonlinear, but the accumulated loss of phosphorus motion can be found without solving for the moving profile. Define

$$\tau(x)=\int_0^\infty\left(1-\frac{v(x,t)}{v_{eq}}\right)dt.$$

This is an equivalent lost diffusion time, not a time during which motion is completely frozen. Differentiate twice in $x$ and use the transport equation:

$$D_Vv_{eq}\tau''=-\int_0^\infty D_V\frac{\partial^2v}{\partial x^2}dt
=-\int_0^\infty\frac{\partial W}{\partial t}dt
=-(W_{eq}-W_0).$$

The last step uses the eventual return to $v_{eq}$. The boundary conditions are $\tau(0)=0$ and $\tau'(L)=0$. Integrating twice gives

$$\tau(x)=\frac{W_{eq}-W_0}{D_Vv_{eq}}\left(Lx-\frac{x^2}{2}\right).$$

The sizes and energies of the complexes enter through $W_{eq}$ alone. Deeper trapping at unchanged capacity lowers $v$ at first but does not lengthen $\tau$.

The product $D_VNv_{eq}$ can be estimated from self-diffusion. Take rough intrinsic diffusivities of $10^{-19}$ cm²/s for germanium and $2\times10^{-18}$ cm²/s for phosphorus, and a correlation factor of 0.5. If both scale with the number of doubly negative vacancies,

$$D_VNv_{eq}=\frac{10^{-19}\times4.4\times10^{22}\times402}{0.5}
\simeq3.5\times10^6\ \text{cm}^{-1}\text{s}^{-1}.$$

At the back of the layer,

$$\tau(L)\simeq\frac{(1.43-1.00)\times10^{19}(5\times10^{-6})^2}
{2(3.54\times10^6)}\simeq15\ \text{s}.$$

At a depth of 10 nm the factor $2x/L-x^2/L^2$ is 0.36, so the lost time is about 5 s.

A simulation of the nonlinear transport equation on 40 cells also gave 15.1 s in the last cell, and $v$ returned to $v_{eq}$ with the fluorine still present. It was repeated with every fluorine binding step lowered by 0.1 eV. In both runs the integrated loss matched the formula across the layer to within 0.4% of $\tau(L)$.

The scaled phosphorus diffusivity at $v_{eq}$ is $8.0\times10^{-16}$ cm²/s. Near the back, after 10 s, the local diffusion length $\sqrt{2\int D_P\,dt}$ is 1.27 nm if $v$ is held at $v_{eq}$ throughout and 0.02 nm in the fluorinated layer. The first case is the reservoir reference, not the same implanted layer without fluorine, whose excess vacancies would at first speed phosphorus up. After 60 s the lengths are 3.1 and 2.7 nm. At this depth, with instant local equilibrium and fluorine fixed in place, the short anneal ends before the vacancies arrive, and the long one outlasts the buffer. The total saving is small: the squared length is reduced by at most $2D_P\tau(L)\simeq2.4$ nm², which corresponds to a length of 1.6 nm in a 50 nm layer. Nearer the surface the protection ends sooner.

## Where the explanation can fail

Binding energy matters in two ways. Lowering each fluorine step by 0.1 eV changes $v/v_{eq}$ from $2.5\times10^{-4}$ to $0.038$, but the capacity falls only to $1.30\times10^{19}$ cm⁻³. Raising each step by 0.1 eV gives $8.6\times10^{-7}$ and $1.46\times10^{19}$ cm⁻³. For shifts of this size, the initial suppression is therefore far more uncertain than the capacity. Larger reductions empty the complexes and the capacity collapses too. With each step lowered by 0.3 eV, the capacity drops to $6.9\times10^{17}$ cm⁻³, below the vacancies already present, and $v/v_{eq}$ becomes 111. Fluorine then no longer gives slowing relative to the reservoir. The formation free energy of 2 eV is also a rough value. At fixed $D_VNv_{eq}$, taking 1.8 or 2.2 eV gives $v/v_{eq}=1.2\times10^{-5}$ or $5.0\times10^{-3}$ and a lost time at the back of 22 or 10 s.

Mixed complexes are another uncertainty. If fluorine and phosphorus bound additively around one vacancy, $v/v_{eq}$ would be $1.1\times10^{-4}$ and the capacity $1.61\times10^{19}$ cm⁻³, but about 11% of the phosphorus would be bound in the closed layer and nearly half in the refilled one. Slower diffusion would come with a loss of active donors, which would in turn lower the electron density held fixed here.

Fluorine can also act through the electron density, which has been held fixed so far. If each fluorine-vacancy complex took one electron, the net donor density would fall by about half and $v_{eq}$ by a factor of about 4. If instead each free fluorine atom took one, $v_{eq}$ would fall by a factor of about 5. These factors apply to the closed layer. Compensation by the complexes can outlast the refill, because the complexes remain. Compensation by free fluorine mostly cannot: the incoming vacancies bind that fluorine, and the factor of 5 shrinks to about 1.1. In the other direction, electron degeneracy would raise $v_{eq}$ by a factor of about 1.4. These are separate estimates and should not be multiplied together, since each change would shift the others.

Of the transport assumptions, the neglect of pair flux is safe, but fast local equilibrium is not. Phosphorus-vacancy pairs carry about 0.5% of the vacancy flux at $v_{eq}$. For a capture radius of half a nanometre, a fluorine site meets a vacancy about every 0.45 s at $v_{eq}$, which is short beside 15 s. This capture is not the slow step, however. A new $FV$ lasts about 1 ms and must gain further fluorine to be kept. Fluorine that stays within 50 nm for 15 s has a diffusivity of at most about $10^{-12}$ cm²/s and reaches a given $FV$ only about every 0.15 s. Strictly immobile fluorine would take up only about 1% of $W_{eq}-W_0$. Faster fluorine equilibrates locally but drifts toward the surface, where complexes form. The integral $\tau$ survives as long as the fluorine remains in the layer and equilibrium is finally reached, but the loss is spread out in time. With diffusion-limited rates and a fluorine diffusivity between $10^{-13}$ and $10^{-10}$ cm²/s, the 10 s length at the back is roughly 0.6 to 1.2 nm rather than 0.02 nm.

For real shallow junctions, doping above $10^{19}$ cm⁻³, depths of tens of nanometres and anneals of seconds to minutes near 500 °C are reasonable rough conditions. The residual vacancy total is much less certain, because it depends on the implant and on recombination with interstitials. Real fluorine is neither uniform nor immobile. If the free fluorine left and the rest re-equilibrated, $v/v_{eq}$ would rise to 0.063 and the lost time at the back would shrink from 15 to 4 s. Supply from below matters as much: with $v=v_{eq}$ at both faces, the same integration gives $\tau=(W_{eq}-W_0)x(L-x)/(2D_Vv_{eq})$, whose largest value, at mid-depth, is one quarter of the earlier one, or 3.8 s.

Within this model, then, trapping by fluorine keeps phosphorus slower than in a layer held at $v_{eq}$ when three conditions hold together: its complexes bind strongly enough to remain filled at $v_{eq}$, their capacity exceeds the vacancies left by the implant, and the anneal is not long compared with the refill time. With these numbers, phosphorus beside a reservoir moves only about 1.6 nm during that time. Trapping measured against $v_{eq}$ therefore cannot account for a large change in junction depth. A large effect would have to come from removing excess implant vacancies or from lowering the electron density. Most of the values behind these estimates are collected in the numerical output.

## Computed values

```
Temperature: 773.15 K
kT: 0.06662 eV
Ge site density: 4.4e+22 cm^-3
P total: 2e+19 cm^-3
F total: 5e+19 cm^-3
Vacancy total W: 1e+19 cm^-3
Intrinsic carriers, rough: 1e+18 cm^-3
Vacancy formation free energy, intrinsic: 2 eV
F binding steps, model: 1.1 1.0 0.9 0.8 eV
V-V and P-V binding, model: 0.6 0.6 eV
Self- and P diffusivity, intrinsic, rough: 1e-19, 2e-18 cm^2/s
Correlation factor 0.5; layer depth 50 nm
(n/n_i)^2: 402
Reservoir free vacancies v_eq: 1.62e+12 cm^-3
Closed layer: free vacancies: 4.02e+08 cm^-3
Closed layer: free F: 1.09e+19 cm^-3
Closed layer: v/v_eq = D_P ratio: 0.000248
Order d ln v/d ln f: -3.9
FV,F2V,F3V,F4V closed: 5.92e+12 7.29e+15 8.89e+17 9.07e+18 cm^-3
All divacancy complexes closed: 1.89e+16 cm^-3
FV,F2V,F3V,F4V refilled: 2.76e+15 3.93e+17 5.53e+18 6.51e+18 cm^-3
All divacancy complexes refilled: 9.26e+17 cm^-3
v/v_eq at W=2.0e+18 cm^-3: 2.44e-07
v/v_eq at W=5.0e+18 cm^-3: 2.28e-06
v/v_eq at W=1.3e+19 cm^-3: 0.0771
v/v_eq at W=2.0e+19 cm^-3: 956
Capacity W_eq, FV only: 1.09e+17 cm^-3
Capacity W_eq, F1-4V only: 1.39e+19 cm^-3
Capacity W_eq, all sizes: 1.43e+19 cm^-3
Add F4V to FV, v changes by factor: F=W 6.19; F=5W 3.43e-06
Free V by counting / mass action: 1.0000
Vacancy supply D_V*C_V: 3.54e+06 cm^-1 s^-1
Protected time at 50 nm, formula: 15.1 s
Protected time at last cell, simulation: 15.1 s
P diffusivity at v_eq: 8.04e-16 cm^2/s
Local P length, 10 s: no F 1.27, with F 0.02 nm
Local P length, 60 s: no F 3.11, with F 2.69 nm
Each F step -0.3 eV: v/v_eq 1.11e+02, W_eq 6.92e+17 cm^-3
Each F step -0.1 eV: v/v_eq 3.77e-02, W_eq 1.30e+19 cm^-3
Each F step +0.1 eV: v/v_eq 8.62e-07, W_eq 1.46e+19 cm^-3
Free F lost: v/v_eq 6.34e-02, protected time 4.01 s
Additive F-P-V complexes: v/v_eq 1.06e-04, W_eq 1.61e+19 cm^-3
P bound in that case, closed layer: 10.7 %
v_eq factor, one electron per F complex: 0.255
v_eq factor, one electron per free F: 0.209
v_eq factor from electron degeneracy: 1.41
Longest protection if both faces supply: 3.79 s
Vacancy flux share carried by P-V pairs: 0.455 %
Capture time per F site at v_eq: 0.45 s
```
